# Signed hyperfine matrices of Kramers doublets in the g-tensor pseudospin frame: verification in Python

```python
# Result under test: for a Kramers doublet with Zeeman matrix g and hyperfine
# matrix A (rows: laboratory axes, columns: pseudospin axes), the choice
# g = sgn(det g) (g g^T)^(1/2) fixes the pseudospin frame, and then
# A = (A g^T)(g g^T)^(-1) g, including the signs that A A^T does not contain.
# Model: d7 ion; F2, F4 Slater integrals, zeta spin-orbit constant, e_sigma and
# e_pi ligand-field parameters, kappa contact parameter, P hyperfine scale.
# State interaction (spin-free states + Wigner-Eckart) is compared with a
# direct calculation in the complete space of determinants.
import itertools
import numpy as np
import scipy.sparse as sp
from scipy import constants as pc
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

F2, F4, zeta, kappa = 8.0, 5.0, 0.06, 0.4          # eV, eV, eV, none
e_sigma, e_pi = [0.45, 0.40, 0.50], [0.08, 0.05, 0.10]   # eV per ligand
r3_inv, g_nuc = 40.0, 1.0                          # 1/angstrom^3, none
tilted_axes = np.array([[1, .15, .10], [-.10, 1, .20], [.25, -.05, 1]])
g_e = abs(pc.physical_constants['electron g factor'][0])
bohr = pc.physical_constants['Bohr radius'][0] * 1e10
hartree = pc.physical_constants['Hartree energy in eV'][0]
mass_ratio = pc.physical_constants['proton-electron mass ratio'][0]
P = pc.alpha**2 * g_nuc * r3_inv * bohr**3 / (2 * mass_ratio) * hartree * 1e6
MHz = 1e-12 * pc.e / pc.h                          # MHz per micro-eV

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin = pauli / 2
one2, one3, one5 = np.eye(2), np.eye(3), np.eye(5)

# d orbitals as normalized traceless quadratic forms, integrated on a sphere
forms = np.zeros((5, 3, 3))
for n, (i, j) in enumerate([(0, 1), (1, 2), (0, 2)]):
    forms[n, i, j] = forms[n, j, i] = 1 / np.sqrt(2)
forms[3] = np.diag([1, -1, 0]) / np.sqrt(2)
forms[4] = np.diag([-1, -1, 2]) / np.sqrt(6)
ct, wt = np.polynomial.legendre.leggauss(6)
phi = np.arange(12) * 2 * np.pi / 12
ctg, phg = [x.ravel() for x in np.meshgrid(ct, phi, indexing='ij')]
weight = np.repeat(wt, 12) * 2 * np.pi / 12
stg = np.sqrt(1 - ctg**2)
r = np.array([stg * np.cos(phg), stg * np.sin(phg), ctg]).T
norm = np.sqrt(15 / (8 * np.pi))
orb = norm * np.einsum('pi,aij,pj->ap', r, forms, r)
assert np.allclose((orb * weight) @ orb.T, one5)
grad = 2 * norm * np.einsum('aij,pj->api', forms, r)
l_orb = -1j * np.einsum('ap,p,bpk->kab', orb, weight, np.cross(r[None], grad))
dip_kernel = 3 * r[:, :, None] * r[:, None, :] - one3
dip = np.einsum('ap,bp,p,pkl->klab', orb, orb, weight, dip_kernel)

# Fermion operators restricted to seven electrons in ten spin orbitals
lower = sp.csr_matrix([[0., 1.], [0., 0.]])
parity = sp.csr_matrix([[1., 0.], [0., -1.]])
annihilate = []
for p in range(10):
    op = sp.identity(1, format='csr')
    for q in range(10):
        factor = parity if q < p else lower if q == p else sp.identity(2)
        op = sp.kron(op, factor, format='csr')
    annihilate.append(op)
seven = np.array([i for i in range(1024) if bin(i).count('1') == 7])
ndet = len(seven)
excite = np.zeros((10, 10, ndet, ndet))
for p in range(10):
    for q in range(10):
        product = (annihilate[p].T @ annihilate[q]).tocsr()
        excite[p, q] = product[seven][:, seven].toarray()


def one_body(h):
    return np.tensordot(h, excite, axes=([0, 1], [0, 1]))


def det_single(o):
    return one_body(np.kron(o, one2))


def det_triplet(o, k):
    return one_body(np.kron(o, spin[k]))


# Coulomb repulsion (the constant monopole part is left out)
cosg = r @ r.T
kernel = F2 * (3 * cosg**2 - 1) / 2
kernel = kernel + F4 * (35 * cosg**4 - 30 * cosg**2 + 3) / 8
dens = np.einsum('ap,bp,p->abp', orb, orb, weight)
coul = np.einsum('abp,pq,cdq->abcd', dens, kernel, dens, optimize=True)
e_spatial = np.einsum('asbsij->abij', excite.reshape(5, 2, 5, 2, ndet, ndet))
h_coul = -0.5 * det_single(np.einsum('abbd->ad', coul))
for a in range(5):
    for b in range(5):
        partner = np.tensordot(coul[a, b], e_spatial, axes=([0, 1], [0, 1]))
        h_coul = h_coul + 0.5 * e_spatial[a, b] @ partner
s_det = [det_triplet(one5, k) for k in range(3)]
s_squared = sum(s @ s for s in s_det).real
free = np.linalg.eigvalsh(h_coul - 100 * s_squared)
racah_b = F2 / 49 - 5 * F4 / 441
assert abs(free[27] - free[0]) < 1e-8
assert abs(free[28] - free[27] - 15 * racah_b) < 1e-8


def ligand_field(axes):
    v = np.zeros((5, 5))
    for n, es, ep in zip(axes, e_sigma, e_pi):
        n = n / np.linalg.norm(n)
        u = np.cross(n, one3[np.argmin(abs(n))])
        u = u / np.linalg.norm(u)
        w = np.cross(n, u)
        shapes = [(es, (3 * np.outer(n, n) - one3) / np.sqrt(6))]
        for t in (u, w):
            shapes.append((ep, (np.outer(n, t) + np.outer(t, n)) / np.sqrt(2)))
        for energy, form in shapes:
            c = np.einsum('aij,ij->a', forms, form)
            v += 2 * energy * np.outer(c, c)       # a trans pair of ligands
    return v


def operators(single, triplet):
    """Spin-orbit energy, magnetic operator M, and F/P split in three parts."""
    ang = np.array([single(l_orb[k]) for k in range(3)])
    spn = np.array([triplet(one5, k) for k in range(3)])
    h_so = zeta * sum(triplet(l_orb[k], k) for k in range(3))
    dipole = np.array([g_e / 2 * sum(triplet(dip[k, m], m) for m in range(3))
                       for k in range(3)])
    return h_so, ang + g_e * spn, np.array([ang, dipole, -kappa * spn])


# Wigner-Eckart factors relative to the M = 1/2, q = 0 element (doubled spins)
comps = [(3, 3), (3, 1), (3, -1), (3, -3), (1, 1), (1, -1)]
ratio = {q: np.zeros((6, 6)) for q in (-1, 0, 1)}
half = Rational(1, 2)
for i, (si, mi) in enumerate(comps):
    for j, (sj, mj) in enumerate(comps):
        ref = float(clebsch_gordan(sj * half, 1, si * half, half, 0, half))
        for q in ratio:
            cg = clebsch_gordan(sj * half, 1, si * half, mj * half, q, mi * half)
            ratio[q][i, j] = float(cg) / ref
cart = [(ratio[-1] - ratio[1]) / np.sqrt(2),
        1j * (ratio[-1] + ratio[1]) / np.sqrt(2), ratio[0]]
sector = np.where(abs(np.diag(s_det[2]).real - 0.5) < 1e-9)[0]
block = np.ix_(sector, sector)


def state_interaction(h0, allowed=(3, 1)):
    energy, vec = np.linalg.eigh(h0[block])
    s2 = np.einsum('ia,ij,ja->a', vec, s_squared[block], vec)
    two_s = np.rint(np.sqrt(4 * s2 + 1) - 1).astype(int)
    basis = [(a, c) for a in range(len(energy)) if two_s[a] in allowed
             for c in range(6) if comps[c][0] == two_s[a]]
    st, cp = np.array(basis).T
    pick, comp_pick = np.ix_(st, st), np.ix_(cp, cp)

    def single(o):
        u = vec.T @ det_single(o)[block] @ vec
        return u[pick] * (cp[:, None] == cp[None, :])

    def triplet(o, k):
        t = vec.T @ det_triplet(o, 2)[block] @ vec
        return t[pick] * cart[k][comp_pick]

    h_so, mag, parts = operators(single, triplet)
    return np.diag(energy[st]) + h_so, mag, parts, energy, two_s


def project(d, ops):
    return np.einsum('ia,...ij,jb->...ab', d.conj(), ops, d, optimize=True)


def matrix_of(small):
    return np.einsum('...ab,lba->...l', small, pauli).real


def fix_frame(g):
    w, axes = np.linalg.eigh(g @ g.T)
    for k in range(2):
        axes[:, k] *= np.sign(axes[np.argmax(abs(axes[:, k])), k])
    axes[:, 2] = np.cross(axes[:, 0], axes[:, 1])
    gamma = np.sign(np.linalg.det(g)) * np.sqrt(w)
    return gamma, axes, g.T @ axes / gamma


def triple(f):
    return 2 * np.trace(f[0] @ (f[1] @ f[2] - f[2] @ f[1])).imag


def effective_levels(g, a, b, c):
    h = np.kron(np.einsum('k,kl,lij->ij', b, g, spin), one2)
    h = h + np.kron(one2, np.einsum('k,kij->ij', c, spin))
    for k in range(3):
        for m in range(3):
            h = h + a[k, m] * np.kron(spin[m], spin[k])
    return np.linalg.eigvalsh(h)


det_so, det_mag, det_parts = operators(det_single, det_triplet)
det_hf = det_parts.sum(axis=0)
b_probe, c_probe = np.array([.6, -.5, .8]), np.array([.7, .9, -.4])


def analyse(axes_in):
    h0 = (h_coul + det_single(ligand_field(axes_in))).real
    h, mag, parts, energy, two_s = state_interaction(h0)
    e, v = np.linalg.eigh(h)
    h_det = h0 + det_so
    e_det, v_det = np.linalg.eigh(h_det)
    assert np.max(abs(e - e_det)) < 1e-9
    assert e[1] - e[0] < 1e-10 and e[2] - e[1] > 1e-3
    d = v[:, :2]
    m2, f2 = project(d, mag), project(d, parts)
    assert np.max(abs(np.einsum('kaa->k', m2))) < 1e-8
    assert np.max(abs(np.einsum('nkaa->nk', f2))) < 1e-8
    g, a_parts = matrix_of(m2), matrix_of(f2)
    a = a_parts.sum(axis=0)
    gamma, axes, rot = fix_frame(g)
    assert abs(np.linalg.det(rot) - 1) < 1e-9
    a_fix = axes.T @ a @ rot
    g_lab, a_lab = (axes * gamma) @ axes.T, axes @ a_fix @ axes.T

    # basis-free traces taken in the determinant space
    md, fd = project(v_det[:, :2], det_mag), project(v_det[:, :2], det_hf)
    gg = 2 * np.einsum('kab,lba->kl', md, md).real
    ag = 2 * np.einsum('kab,lba->kl', fd, md).real
    aa = 2 * np.einsum('kab,lba->kl', fd, fd).real
    assert np.allclose(gg, g_lab @ g_lab, atol=1e-7)
    assert np.allclose(aa, a_lab @ a_lab.T, atol=1e-7)
    assert np.allclose(ag @ np.linalg.inv(gg) @ g_lab, a_lab, atol=1e-7)
    assert abs(triple(md) - np.prod(gamma)) < 1e-6
    assert abs(triple(fd) - np.linalg.det(a_fix)) < 1e-6

    # another basis of the same doublet: raw A changes, fixed A does not
    rng = np.random.default_rng(4)
    u = np.linalg.qr(rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2)))[0]
    g_new = matrix_of(project(d @ u, mag))
    a_new = matrix_of(project(d @ u, parts.sum(axis=0)))
    gam_n, ax_n, rot_n = fix_frame(g_new)
    a_lab_new = ax_n @ (ax_n.T @ a_new @ rot_n) @ ax_n.T
    raw_change = np.max(abs(a_new - a))
    assert raw_change > 1e-2 and np.allclose(a_lab_new, a_lab, atol=1e-7)

    # complete electron-nucleus problem with weak probe couplings, I = 1/2
    base = np.kron(h_det - e_det[0] * np.eye(ndet), one2)
    hf = sum(np.kron(det_hf[k], spin[k]) for k in range(3))
    probe = hf + np.kron(np.einsum('k,kij->ij', b_probe, det_mag), one2)
    probe = probe + np.kron(np.eye(ndet),
                            np.einsum('k,kij->ij', c_probe, spin))
    lam = 1e-6
    up = np.linalg.eigvalsh(base + lam * probe)[:4]
    down = np.linalg.eigvalsh(base - lam * probe)[:4]
    target = (up - down[::-1]) / (2 * lam)
    good = np.max(abs(effective_levels(g_lab, a_lab, b_probe, c_probe) - target))
    assert good < 1e-4
    w, left = np.linalg.eigh(aa)
    size = np.sqrt(np.clip(w, 0, None))
    guesses = []
    for signs in itertools.product([1, -1], repeat=3):
        trial = (left * (np.array(signs) * size)) @ left.T
        lev = effective_levels(g_lab, trial, b_probe, c_probe)
        guesses.append((np.max(abs(lev - target)), signs, trial))
    guesses.sort(key=lambda item: item[0])

    # zero-field levels with the true hyperfine strength, in micro-eV
    zero = np.linalg.eigvalsh(base + P * 1e-6 * hf)[:4] * 1e6
    zero = zero - zero.mean()
    return dict(h0=h0, energy=energy, two_s=two_s, e=e, gamma=gamma, axes=axes,
                a=a_fix, g_lab=g_lab, a_lab=a_lab, size=size, good=good,
                parts=np.array([axes.T @ x @ rot for x in a_parts]),
                guesses=guesses, zero=zero, raw=raw_change)


low = analyse(tilted_axes)
ortho = analyse(one3)

# Orthorhombic field: g and A are diagonal in the same pair of laboratory and
# pseudospin frames, and exactly one sign choice works. Tilted field: none does.
off_ortho = np.max(abs(ortho['a'] - np.diag(np.diag(ortho['a']))))
assert off_ortho < 1e-6
assert ortho['guesses'][0][0] < 1e-4
assert ortho['guesses'][1][0] > 10 * ortho['guesses'][0][0]
assert np.allclose(ortho['guesses'][0][2], ortho['a_lab'], atol=1e-6)
assert low['guesses'][0][0] > 100 * low['good']

# Reversing the first two laboratory rows of A leaves the levels unchanged
# without a nuclear field term, but changes them with the c_probe used here
flip = np.diag([-1., -1., 1.]) @ low['a_lab']
none = np.zeros(3)
hidden = np.max(abs(effective_levels(low['g_lab'], flip, b_probe, none)
                    - effective_levels(low['g_lab'], low['a_lab'], b_probe, none)))
shown = np.max(abs(effective_levels(low['g_lab'], flip, b_probe, c_probe)
                   - effective_levels(low['g_lab'], low['a_lab'], b_probe, c_probe)))
assert hidden < 1e-10 and shown > 1e-4

# Zero field: A and -A have the same A A^T but reversed level patterns
zero_eff = effective_levels(low['g_lab'], P * low['a_lab'], none, none)
zero_neg = effective_levels(low['g_lab'], -P * low['a_lab'], none, none)
err_eff = np.max(abs(zero_eff - low['zero']))
err_neg = np.max(abs(zero_neg - low['zero']))
assert err_eff < 0.02 and err_neg > err_eff

# Truncated state interaction: quartets only
h_q, mag_q, parts_q, _, _ = state_interaction(low['h0'], allowed=(3,))
d_q = np.linalg.eigh(h_q)[1][:, :2]
g_q = matrix_of(project(d_q, mag_q))
gam_q, ax_q, rot_q = fix_frame(g_q)
a_q = ax_q.T @ matrix_of(project(d_q, parts_q.sum(axis=0))) @ rot_q


def show(label, values, digits=4):
    text = ' '.join(f'{x:.{digits}f}' for x in np.atleast_1d(values))
    print(f'{label}: {text}')


show('Slater F2, F4, zeta (eV)', [F2, F4, zeta], 3)
show('e_sigma per ligand, axes 1 2 3 (eV)', e_sigma, 2)
show('e_pi per ligand, axes 1 2 3 (eV)', e_pi, 2)
for k in range(3):
    show(f'tilted ligand axis {k + 1}, unnormalized', tilted_axes[k], 2)
show('kappa, nuclear g factor', [kappa, g_nuc], 2)
show('<r^-3> (1/angstrom^3)', r3_inv, 1)
show('hyperfine scale P (micro-eV)', P)
show('free-ion quartet separation 15B (eV)', free[28] - free[27])
print('numbers of quartets, doublets, spin-orbit states:',
      np.sum(low['two_s'] == 3), np.sum(low['two_s'] == 1), len(low['e']))
print('TILTED FIELD')
quart = low['energy'][low['two_s'] == 3]
doub = low['energy'][low['two_s'] == 1]
show('lowest four quartets, relative (eV)', quart[:4] - quart[0])
show('lowest doublet above lowest quartet (eV)', doub[0] - quart[0])
show('lowest Kramers doublets, relative (eV)', low['e'][:8:2] - low['e'][0], 5)
show('g principal values', low['gamma'])
for k in range(3):
    show(f'g axis {k + 1} in laboratory frame', low['axes'][:, k])
for k in range(3):
    show(f'A in g frame, row {k + 1} (micro-eV)', P * low['a'][k])
show('diagonal of A (MHz)', P * MHz * np.diag(low['a']), 1)
for name, part in zip(['orbital', 'dipolar', 'contact'], low['parts']):
    show(f'{name} part of diagonal (micro-eV)', P * np.diag(part))
show('magnitudes from A A^T (micro-eV)', P * low['size'])
show('det A (micro-eV^3)', P**3 * np.linalg.det(low['a']))
show('largest change of raw A on basis change (micro-eV)', P * low['raw'])
print(f"probe-level error, fixed-frame A (probe units): {low['good']:.1e}")
print(f"probe-level error, best of 8 sign guesses: {low['guesses'][0][0]:.1e}")
print(f'first two lab rows of A reversed, level change without c.I: {hidden:.1e}')
print(f'first two lab rows of A reversed, level change with c.I: {shown:.1e}')
show('zero-field levels, determinants (micro-eV)', low['zero'])
show('zero-field levels, A (micro-eV)', zero_eff)
show('zero-field levels, -A (micro-eV)', zero_neg)
show('quartets only: g principal values', gam_q)
show('quartets only: diagonal of A (micro-eV)', P * np.diag(a_q))
print('ORTHORHOMBIC FIELD')
show('g principal values', ortho['gamma'])
show('diagonal of A in g frame (micro-eV)', P * np.diag(ortho['a']))
show('magnitudes from A A^T (micro-eV)', P * ortho['size'])
print('successful signs, order of these magnitudes:', *ortho['guesses'][0][1])
print(f"probe-level error, best sign guess: {ortho['guesses'][0][0]:.1e}")
print(f"probe-level error, second-best guess: {ortho['guesses'][1][0]:.1e}")
print('checks complete')
```

Running it gives:

```
Slater F2, F4, zeta (eV): 8.000 5.000 0.060
e_sigma per ligand, axes 1 2 3 (eV): 0.45 0.40 0.50
e_pi per ligand, axes 1 2 3 (eV): 0.08 0.05 0.10
tilted ligand axis 1, unnormalized: 1.00 0.15 0.10
tilted ligand axis 2, unnormalized: -0.10 1.00 0.20
tilted ligand axis 3, unnormalized: 0.25 -0.05 1.00
kappa, nuclear g factor: 0.40 1.00
<r^-3> (1/angstrom^3): 40.0
hyperfine scale P (micro-eV): 2.3389
free-ion quartet separation 15B (eV): 1.5986
numbers of quartets, doublets, spin-orbit states: 10 40 120
TILTED FIELD
lowest four quartets, relative (eV): 0.0000 0.0606 0.1986 0.8499
lowest doublet above lowest quartet (eV): 1.0294
lowest Kramers doublets, relative (eV): 0.00000 0.02441 0.08705 0.11908
g principal values: 1.1013 1.4396 8.7265
g axis 1 in laboratory frame: -0.0273 0.9996 0.0059
g axis 2 in laboratory frame: 0.7175 0.0237 -0.6962
g axis 3 in laboratory frame: -0.6961 -0.0148 -0.7178
A in g frame, row 1 (micro-eV): -0.4513 0.0379 -0.0562
A in g frame, row 2 (micro-eV): 0.0432 -0.0517 0.0375
A in g frame, row 3 (micro-eV): -0.0098 0.0096 4.6357
diagonal of A (MHz): -109.1 -12.5 1120.9
orbital part of diagonal (micro-eV): 0.1199 0.4838 7.0432
dipolar part of diagonal (micro-eV): -0.0806 0.0405 0.2628
contact part of diagonal (micro-eV): -0.4906 -0.5760 -2.6703
magnitudes from A A^T (micro-eV): 0.0477 0.4555 4.6362
det A (micro-eV^3): 0.1007
largest change of raw A on basis change (micro-eV): 3.7473
probe-level error, fixed-frame A (probe units): 1.6e-08
probe-level error, best of 8 sign guesses: 3.7e-04
first two lab rows of A reversed, level change without c.I: 0.0e+00
first two lab rows of A reversed, level change with c.I: 3.9e-01
zero-field levels, determinants (micro-eV): -1.2848 -1.0333 1.0571 1.2610
zero-field levels, A (micro-eV): -1.2849 -1.0333 1.0571 1.2610
zero-field levels, -A (micro-eV): -1.2610 -1.0571 1.0333 1.2849
quartets only: g principal values: 1.0386 1.2966 8.8094
quartets only: diagonal of A (micro-eV): -0.4063 -0.0630 4.7744
ORTHORHOMBIC FIELD
g principal values: 2.3713 4.1155 6.4007
diagonal of A in g frame (micro-eV): -0.6033 0.9977 2.7192
magnitudes from A A^T (micro-eV): 0.6033 0.9977 2.7192
successful signs, order of these magnitudes: -1 1 1
probe-level error, best sign guess: 2.5e-08
probe-level error, second-best guess: 2.4e-02
checks complete
```
